**Remote electrode charge and the limits of a local potential**

The program tests the force law \(\Delta F=Z^*\Delta E\), where \(\Delta E\) is the change in electrode field and \(Z^*\) is the derivative of the dipole with respect to ion position. For Ca²⁺ with one water molecule, it asserts that the Hartree–Fock force change on the ion between explicit charged plates agrees with the zero-field dipole derivative times the plate field within 1%; both give 2.007 eV/nm. It also asserts that the effective charges sum to \(2e\) and that equal plate charges produce almost no force change. A separate fit uses synthetic forces that depend on two neighbour distances, with randomly assigned charge states. There a local polynomial potential that distinguishes left from right reaches an error of 1.239 eV/nm, against a predicted floor of 1.238 eV/nm, and a charge input removes this floor. A mirror-symmetric local potential would have a larger error. The midplane screening factor \(1/\cosh(L/2\lambda)\), with film thickness \(L\) and Debye length \(\lambda\), is asserted against a nonlinear Poisson–Boltzmann solution at weak field. In the 6 nm water film without added salt, the missing mean force is 2.9 meV/Å, which amounts to 4.5 \(k_BT\) over 4 nm. The permittivities, Ca–O distance and interface layers are rough inputs, and the one-water cluster is not a model of the full liquid.

## Check in Python

```python
"""
Result under test: a potential built from local atomic energies cannot follow
the ion-force change  dF = Zstar * dE  caused by remote electrode charge.
Zstar = d(dipole)/d(position), dE = change of electrode field at the ion.
For wide plates +sigma and -sigma the bare field is 4 pi sigma (Gaussian).
A solvent of permittivity eps divides it by eps; a salt of Debye length lam
divides the midplane field further by cosh(gap/(2 lam)) at weak field.
Quantum part: Hartree atomic units. Film part: nm, V, eV, with SI constants.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_bvp
from pyscf import gto, scf, dft

bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
force_unit = hartree_eV / bohr_nm             # eV/nm per atomic unit

# ---------------- inputs ----------------
sigma_uC = 1.0                                # uC/cm2
gap = 6.0                                     # nm
cutoff = 0.6                                  # nm
eps_water, eps_fast = 78.0, 1.78              # rough static, electronic
temperature = 298.15                          # K
travel = 4.0                                  # nm
ion_charge = 2.0                              # e
d_CaO = 0.23                                  # nm, rough
sigma_SI = sigma_uC * 1e-2                    # C/m2
sigma_au = sigma_SI / sc.e * (bohr_nm * 1e-9) ** 2
kT = sc.k * temperature / sc.e                # eV

# ---------------- reach of a local potential ----------------
def local_energy(x):
    r = np.abs(x[:, None] - x[None, :])
    w = np.where(r < cutoff, (1 - (r / cutoff) ** 2) ** 3, 0.0)
    np.fill_diagonal(w, 0.0)
    return -np.sum(np.sqrt(w.sum(axis=1) + 0.01))

def first_force(x, step=1e-4):
    shift = np.zeros(len(x))
    shift[0] = step
    return -(local_energy(x + shift) - local_energy(x - shift)) / (2 * step)

chain = np.array([0.0, 0.5, 1.0, 1.45])
inside, outside = chain.copy(), chain.copy()
inside[2] += 0.05       # beyond one cutoff, within two
outside[3] += 0.05      # beyond two cutoffs
change_inside = abs(first_force(inside) - first_force(chain))
change_outside = abs(first_force(outside) - first_force(chain))
assert change_inside > 1e-3
assert change_outside < 1e-9
assert 2 * cutoff < gap / 2

# ---------------- field of remote plates ----------------
def plate_xy(n, spacing):
    t = (np.arange(n) - (n - 1) / 2) * spacing
    return np.array(np.meshgrid(t, t)).reshape(2, -1).T

def field_sum(n, spacing, height):
    r2 = np.sum(plate_xy(n, spacing) ** 2, axis=1) + height ** 2
    return spacing ** 2 * np.sum(height / r2 ** 1.5)

n_side, spacing = 14, 2.0
half_side = n_side * spacing / 2
h_mid = gap / 2
solid_angle = 4 * np.arctan(half_side ** 2 /
                            (h_mid * np.sqrt(2 * half_side ** 2 + h_mid ** 2)))
one_plate = field_sum(n_side, spacing, h_mid)
assert abs(one_plate / solid_angle - 1) < 3e-3
wide_near = field_sum(400, 2.0, 3.0) / (2 * np.pi)
wide_far = field_sum(400, 2.0, 6.0) / (2 * np.pi)
assert abs(wide_near - 1) < 0.01 and abs(wide_far - 1) < 0.02

# ---------------- quantum forces with explicit plates ----------------
xy = plate_xy(n_side, spacing) / bohr_nm
site_area = (spacing / bohr_nm) ** 2
z_plate = h_mid / bohr_nm
left = np.column_stack([xy, np.full(len(xy), -z_plate)])
right = np.column_stack([xy, np.full(len(xy), z_plate)])
states = {"zero": (0, 0), "plus": (1, -1), "minus": (-1, 1), "equal": (1, 1)}

def make_molecule(z_ca, z_water):
    oh, half_angle = 0.096 / bohr_nm, np.radians(104.5 / 2)
    z_o = d_CaO / bohr_nm + z_water
    y_h, z_h = oh * np.sin(half_angle), z_o + oh * np.cos(half_angle)
    atoms = [["Ca", (0, 0, z_ca)], ["O", (0, 0, z_o)],
             ["H", (0, y_h, z_h)], ["H", (0, -y_h, z_h)]]
    return gto.M(atom=atoms, unit="Bohr", charge=2, verbose=0,
                 basis={"Ca": "def2-svp", "O": "aug-cc-pvdz",
                        "H": "aug-cc-pvdz"})

def dipole_z(mol, dm):
    z_int = mol.intor("int1e_r")[2]
    return (mol.atom_charges() @ mol.atom_coords()[:, 2]
            - np.einsum("ij,ji", dm, z_int))

def plate_potential(mol, sites):
    matrix = np.zeros((mol.nao_nr(), mol.nao_nr()))
    for site in sites:
        with mol.with_rinv_origin(site):
            matrix += mol.intor("int1e_rinv")
    dist = np.linalg.norm(mol.atom_coords()[:, None] - sites[None], axis=2)
    return site_area * matrix, site_area * np.sum(1 / dist, axis=1)

def solve_states(z_ca, z_water):
    mol = make_molecule(z_ca, z_water)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.max_cycle = 1e-11, 100
    h0 = mf.get_hcore()
    v_left, phi_left = plate_potential(mol, left)
    v_right, phi_right = plate_potential(mol, right)
    energies, dm, dipole = {}, None, None
    for name, (s_left, s_right) in states.items():
        h = h0 - sigma_au * (s_left * v_left + s_right * v_right)
        mf.get_hcore = lambda *args, h=h: h
        energy = mf.kernel(dm)
        assert mf.converged
        dm = mf.make_rdm1()
        phi = sigma_au * (s_left * phi_left + s_right * phi_right)
        energies[name] = energy + mol.atom_charges() @ phi
        if name == "zero":
            dipole = dipole_z(mol, dm)
    return energies, dipole, dm

step = 0.05
ca_up, ca_down = solve_states(step, 0), solve_states(-step, 0)
w_up, w_down = solve_states(0, step), solve_states(0, -step)

def force(up, down, name):
    return -(up[0][name] - down[0][name]) / (2 * step)

Z_ca = (ca_up[1] - ca_down[1]) / (2 * step)
Z_water = (w_up[1] - w_down[1]) / (2 * step)
E_plates = 2 * sigma_au * one_plate
F_ca = {k: force(ca_up, ca_down, k) for k in states}
F_w = {k: force(w_up, w_down, k) for k in states}
dF_ca = (F_ca["plus"] - F_ca["minus"]) / 2
dF_w = (F_w["plus"] - F_w["minus"]) / 2
quadratic = (F_ca["plus"] + F_ca["minus"]) / 2 - F_ca["zero"]
dF_equal = F_ca["equal"] - F_ca["zero"]
assert abs(dF_ca / (Z_ca * E_plates) - 1) < 0.01
assert abs(Z_ca + Z_water - ion_charge) < 1e-3
assert abs((dF_ca + dF_w) / (ion_charge * E_plates) - 1) < 0.01
assert abs(dF_equal) < 0.02 * abs(dF_ca)

def pbe0_dipole(z_ca, dm):
    mol = make_molecule(z_ca, 0)
    mf = dft.RKS(mol)
    mf.xc, mf.grids.level, mf.conv_tol = "pbe0", 1, 1e-9
    mf.kernel(dm)
    assert mf.converged
    return dipole_z(mol, mf.make_rdm1())

Z_pbe0 = (pbe0_dipole(step, ca_up[2])
          - pbe0_dipole(-step, ca_down[2])) / (2 * step)

# ---------------- error floor of a trained local potential ----------------
E_bare = sigma_SI / sc.epsilon_0 * 1e-9       # V/nm, equals 4 pi sigma
gap_force = Z_ca * E_bare                     # eV/nm, charged minus uncharged
rng = np.random.default_rng(7)

def sample(bias, count=20000):
    x, y = rng.uniform(-1, 1, (2, count))     # scaled neighbour distances
    p = 1 / (1 + np.exp(-bias * (x - y)))
    charged = (rng.random(count) < p).astype(float)
    f = 5 * (np.exp(-1.25 * x) - np.exp(-1.25 * y)) + gap_force * charged
    # forces from polynomial energies: the ion moves x up and y down
    cols = []
    for a in range(10):
        for b in range(10 - a):
            if a + b > 0:
                dx = a * x ** max(a - 1, 0) * y ** b
                dy = b * x ** a * y ** max(b - 1, 0)
                cols.append(dy - dx)
    return np.array(cols).T, f, charged, p

def test_error(bias, with_charge=False):
    A, f, c, _ = sample(bias)
    B, g, d, p = sample(bias)
    if with_charge:
        A, B = np.column_stack([A, c]), np.column_stack([B, d])
    weights = np.linalg.lstsq(A, f, rcond=None)[0]
    rmse = np.sqrt(np.mean((B @ weights - g) ** 2))
    return rmse, abs(gap_force) * np.sqrt(np.mean(p * (1 - p)))

rmse_blind, floor_blind = test_error(0.0)
rmse_hint, floor_hint = test_error(2.0)
rmse_input, _ = test_error(0.0, with_charge=True)
assert abs(rmse_blind / floor_blind - 1) < 0.02
assert abs(rmse_hint / floor_hint - 1) < 0.03
assert rmse_hint < 0.9 * rmse_blind
assert rmse_input < 0.01 * rmse_blind

# ---------------- solvent and salt screening ----------------
E_film = E_bare / eps_water                   # V/nm

def debye_nm(molar):
    density = molar * 1e3 * sc.N_A
    return 1e9 * np.sqrt(eps_water * sc.epsilon_0 * sc.k * temperature
                         / (2 * density * sc.e ** 2))

def midplane_field(wall_field, lam):
    slope = wall_field / kT
    z = np.linspace(0, gap / 2, 201)
    sol = solve_bvp(lambda z, y: np.array([y[1], np.sinh(y[0]) / lam ** 2]),
                    lambda a, b: np.array([a[0], b[1] - slope]),
                    z, np.array([slope * z, np.full_like(z, slope)]),
                    tol=1e-8, max_nodes=20000)
    assert sol.success
    return sol.sol(0)[1] * kT

salt_rows = []
for molar in (1e-7, 1e-3, 1e-2, 1e-1):
    lam = debye_nm(molar)
    linear = 1 / np.cosh(gap / (2 * lam))
    weak = midplane_field(E_film / 100, lam) / (E_film / 100)
    full = midplane_field(E_film, lam) / E_film
    assert abs(weak / linear - 1) < 1e-3
    salt_rows.append((molar, lam, linear, full))
assert salt_rows[0][3] > 0.999 and salt_rows[-1][3] < 0.15

# ---------------- consequence and neglected effects ----------------
F_film = ion_charge * E_film
energy_error = F_film * travel
population_ratio = np.exp(energy_error / kT)
debye_unit = 1e-21 / sc.c                     # C m
alignment = 1.5 * 1.85 * debye_unit * E_film * 1e9 / (sc.k * temperature)
own_share = ion_charge / (2 * half_side) ** 2 / (sigma_SI / sc.e * 1e-18)
layer, eps_layer = 0.4, 5.0                   # nm, rough
voltage = E_film * (gap - 2 * layer) + 2 * layer * E_bare / eps_layer
assert alignment < 0.1 and voltage < 1.23

# ---------------- output ----------------
print(f"Plate charge density: {sigma_uC:.2f} uC/cm2")
print(f"Film thickness: {gap:.1f} nm; ion to plate: {h_mid:.1f} nm")
print(f"Cutoff: {cutoff:.1f} nm; force reach: {2*cutoff:.1f} nm")
print(f"Toy force change, atom moved inside reach: {change_inside:.3f} 1/nm")
print(f"Toy force change, atom moved outside: {change_outside:.1e} 1/nm")
print(f"Temperature: {temperature:.2f} K; kT: {1e3*kT:.2f} meV")
print(f"Static and electronic permittivity: {eps_water:.0f}, {eps_fast:.2f}")
print(f"Explicit plate side: {2*half_side:.0f} nm; site step {spacing:.0f} nm")
print(f"Plate solid angle: {solid_angle:.4f}; site sum: {one_plate:.4f}")
print(f"Wide-plate field / (2 pi sigma) at 3 nm: {wide_near:.4f}")
print(f"Wide-plate field / (2 pi sigma) at 6 nm: {wide_far:.4f}")
print(f"Ca-O distance: {d_CaO:.3f} nm")
print(f"Zstar of Ca, Hartree-Fock: {Z_ca:.4f} e")
print(f"Zstar of water, Hartree-Fock: {Z_water:.4f} e")
print(f"Sum of Zstar: {Z_ca+Z_water:.4f} e")
print(f"Zstar of Ca, PBE0: {Z_pbe0:.3f} e")
print(f"Field of explicit plates: {E_plates*force_unit:.4f} V/nm")
print(f"Ca force, plates uncharged: {F_ca['zero']*force_unit:.4f} eV/nm")
print(f"Ca force, plates +/-: {F_ca['plus']*force_unit:.4f} eV/nm")
print(f"Ca force, plates -/+: {F_ca['minus']*force_unit:.4f} eV/nm")
print(f"Half difference of these: {dF_ca*force_unit:.4f} eV/nm")
print(f"Zstar times field: {Z_ca*E_plates*force_unit:.4f} eV/nm")
print(f"Water force, half difference: {dF_w*force_unit:.4f} eV/nm")
print(f"Ca force change, equal plates: {dF_equal*force_unit:.5f} eV/nm")
print(f"Quadratic part of Ca force: {quadratic*force_unit:.5f} eV/nm")
print(f"Bare field of infinite plates: {E_bare:.4f} V/nm")
print(f"Ca force gap, infinite plates: {gap_force:.4f} eV/nm")
print(f"Blind local fit: rmse {rmse_blind:.4f}, "
      f"floor {floor_blind:.4f} eV/nm")
print(f"Fit with local hint: rmse {rmse_hint:.4f}, "
      f"floor {floor_hint:.4f} eV/nm")
print(f"Fit with charge input: rmse {rmse_input:.2e} eV/nm")
print(f"2e force, electronic screening only: "
      f"{ion_charge*E_bare/eps_fast:.3f} eV/nm")
print(f"Field in relaxed water: {E_film:.5f} V/nm = {10*E_film:.4f} MV/cm")
print(f"Mean force on Ca ion in water: {F_film:.5f} eV/nm "
      f"= {100*F_film:.3f} meV/angstrom")
print(f"Free-energy error over {travel:.0f} nm: {1e3*energy_error:.1f} meV "
      f"= {energy_error/kT:.2f} kT")
print(f"Population ratio missed: {population_ratio:.1f}")
for molar, lam, linear, full in salt_rows:
    print(f"Salt {molar:.0e} mol/L: Debye {lam:.3f} nm, midfield fraction "
          f"linear {linear:.5f}, nonlinear {full:.5f}")
print(f"Water alignment energy / kT: {alignment:.4f}")
print(f"Ion's own charge / plate charge: {100*own_share:.2f} percent")
print(f"Interface layers: {layer:.1f} nm each, permittivity {eps_layer:.0f}")
print(f"Film voltage with interface layers: {voltage:.3f} V")
print("ALL CHECKS PASSED")
```

Printed output:

```
Plate charge density: 1.00 uC/cm2
Film thickness: 6.0 nm; ion to plate: 3.0 nm
Cutoff: 0.6 nm; force reach: 1.2 nm
Toy force change, atom moved inside reach: 0.382 1/nm
Toy force change, atom moved outside: 1.1e-12 1/nm
Temperature: 298.15 K; kT: 25.69 meV
Static and electronic permittivity: 78, 1.78
Explicit plate side: 28 nm; site step 2 nm
Plate solid angle: 5.0935; site sum: 5.0939
Wide-plate field / (2 pi sigma) at 3 nm: 0.9929
Wide-plate field / (2 pi sigma) at 6 nm: 0.9865
Ca-O distance: 0.230 nm
Zstar of Ca, Hartree-Fock: 2.1915 e
Zstar of water, Hartree-Fock: -0.1915 e
Sum of Zstar: 2.0000 e
Zstar of Ca, PBE0: 2.209 e
Field of explicit plates: 0.9156 V/nm
Ca force, plates uncharged: 2.1331 eV/nm
Ca force, plates +/-: 4.1392 eV/nm
Ca force, plates -/+: 0.1261 eV/nm
Half difference of these: 2.0065 eV/nm
Zstar times field: 2.0066 eV/nm
Water force, half difference: -0.1753 eV/nm
Ca force change, equal plates: -0.00207 eV/nm
Quadratic part of Ca force: -0.00047 eV/nm
Bare field of infinite plates: 1.1294 V/nm
Ca force gap, infinite plates: 2.4750 eV/nm
Blind local fit: rmse 1.2394, floor 1.2375 eV/nm
Fit with local hint: rmse 1.0094, floor 1.0098 eV/nm
Fit with charge input: rmse 3.64e-07 eV/nm
2e force, electronic screening only: 1.269 eV/nm
Field in relaxed water: 0.01448 V/nm = 0.1448 MV/cm
Mean force on Ca ion in water: 0.02896 eV/nm = 2.896 meV/angstrom
Free-energy error over 4 nm: 115.8 meV = 4.51 kT
Population ratio missed: 90.8
Salt 1e-07 mol/L: Debye 958.914 nm, midfield fraction linear 1.00000, nonlinear 0.99999
Salt 1e-03 mol/L: Debye 9.589 nm, midfield fraction linear 0.95298, nonlinear 0.94243
Salt 1e-02 mol/L: Debye 3.032 nm, midfield fraction linear 0.65333, nonlinear 0.62506
Salt 1e-01 mol/L: Debye 0.959 nm, midfield fraction linear 0.08740, nonlinear 0.08590
Water alignment energy / kT: 0.0326
Ion's own charge / plate charge: 4.09 percent
Interface layers: 0.4 nm each, permittivity 5
Film voltage with interface layers: 0.256 V
ALL CHECKS PASSED
```
